# Estimating an escape rate when some pulses end without switching: a numerical check

```python
# RESULT UNDER TEST: for independent trials with a constant escape rate,
# the maximum-likelihood rate is k / W.
# k = number of observed switches; W = total time waiting in the initial
# state, including the full length of every unswitched pulse.
# Times are in microseconds (us), rates in 1/us unless a label says otherwise.
# The device parameters are rough typical values for a magnetic tunnel junction.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import binom, expon

rng = np.random.default_rng(7319)

# Device and pulse parameters
temperature = 300.0             # K
stability = 60.0                # zero-voltage barrier / thermal energy
attempt_rate = 1000.0           # 1/us
critical_voltage = 0.50         # V
pulse_voltage = 0.31            # V
barrier_joule = stability * constants.k * temperature
clock_tick = 0.01               # us
pulse_pair = np.array([4.0, 8.0])


def device_rate(voltage, kelvin):
    """Axially symmetric macrospin barrier with a fixed attempt rate."""
    barrier = barrier_joule * (1 - voltage / critical_voltage) ** 2
    return attempt_rate * np.exp(-barrier / (constants.k * kelvin))


true_rate = float(device_rate(pulse_voltage, temperature))
effective_barrier = np.log(attempt_rate / true_rate)


def record_trials(pulses):
    """Switching times are recorded at the end of their clock tick."""
    times = rng.exponential(1 / true_rate, len(pulses))
    switched = times <= pulses
    ticks = np.ceil(times / clock_tick) * clock_tick
    return np.where(switched, ticks, pulses), switched


def repeated_experiments(pulses, repeats):
    """Return event counts and total waiting times of many experiments."""
    times = rng.exponential(1 / true_rate, (repeats, len(pulses)))
    counts = (times <= pulses).sum(axis=1)
    waits = np.minimum(times, pulses).sum(axis=1)
    return counts, waits


# Survival from many short slots
slot = 1e-5
slot_survival = (1 - true_rate * slot) ** round(4.0 / slot)
assert abs(slot_survival - np.exp(-true_rate * 4.0)) < 1e-5

# Small record: maximize the likelihood from probability functions
small_pulses = np.repeat(pulse_pair, 6)
small_times, small_switched = record_trials(small_pulses)
small_k = int(small_switched.sum())
small_wait = small_times.sum()
assert 1 <= small_k < len(small_pulses)
small_rate = small_k / small_wait


def log_likelihood(rate):
    law = expon(scale=1 / rate)
    return (law.logpdf(small_times[small_switched]).sum()
            + law.logsf(small_times[~small_switched]).sum())


search = minimize_scalar(lambda y: -log_likelihood(np.exp(y)),
                         bounds=(np.log(1e-3), np.log(10.0)),
                         method="bounded", options={"xatol": 1e-10})
numerical_rate = np.exp(search.x)
assert abs(numerical_rate / small_rate - 1) < 1e-5
step = 1e-3 * small_rate
curvature = -(log_likelihood(small_rate + step)
              - 2 * log_likelihood(small_rate)
              + log_likelihood(small_rate - step)) / step ** 2
assert abs(curvature * small_rate ** 2 / small_k - 1) < 1e-4
small_error = small_rate / np.sqrt(small_k)

# Mean waiting time from the density, including the unswitched part
for pulse in pulse_pair:
    law = expon(scale=1 / true_rate)
    mean_wait = quad(lambda t: t * law.pdf(t), 0, pulse)[0]
    mean_wait += pulse * law.sf(pulse)
    assert abs(mean_wait * true_rate - law.cdf(pulse)) < 1e-9


def leading_bias(pulses):
    x = true_rate * pulses
    expected_k = (1 - np.exp(-x)).sum()
    return (1 - np.exp(-x) * (1 + x)).sum() / expected_k ** 2


# Finite-sample bias; the expansion must improve with more trials
bias_results = []
for copies, tolerance in [(6, 0.015), (24, 0.0025)]:
    pulses = np.repeat(pulse_pair, copies)
    counts, waits = repeated_experiments(pulses, 200000)
    observed_bias = (counts / waits).mean() / true_rate - 1
    predicted_bias = leading_bias(pulses)
    assert abs(observed_bias - predicted_bias) < tolerance
    bias_results.append((len(pulses), observed_bias, predicted_bias))

# Scatter predicted before data are taken
scatter_pulses = np.repeat(pulse_pair, 240)
counts, waits = repeated_experiments(scatter_pulses, 10000)
observed_scatter = (counts / waits).std() / true_rate
expected_count = (1 - np.exp(-true_rate * scatter_pulses)).sum()
predicted_scatter = 1 / np.sqrt(expected_count)
assert abs(observed_scatter / predicted_scatter - 1) < 0.04

# Larger record, including the result of discarding unswitched pulses
large_pulses = np.repeat(pulse_pair, 1000)
large_times, large_switched = record_trials(large_pulses)
large_k = int(large_switched.sum())
large_wait = large_times.sum()
large_rate = large_k / large_wait
large_error = large_rate / np.sqrt(large_k)
assert abs(large_rate - true_rate) < 4 * large_error
switched_wait = large_times[large_switched].sum()
discarded_rate = large_k / switched_wait
pair_x = true_rate * pulse_pair
discarded_limit = true_rate * (1 - np.exp(-pair_x)).sum() / (
    1 - np.exp(-pair_x) * (1 + pair_x)).sum()
assert abs(discarded_rate / discarded_limit - 1) < 0.08
assert discarded_rate > 1.5 * true_rate

# Constancy check in two windows, split after 2 us
split = 2.0
early_k = int((large_switched & (large_times <= split + 1e-9)).sum())
early_wait = np.minimum(large_times, split).sum()
late_k = large_k - early_k
late_wait = large_wait - early_wait
early_rate, late_rate = early_k / early_wait, late_k / late_wait
early_error = early_rate / np.sqrt(early_k)
late_error = late_rate / np.sqrt(late_k)
window_z = (early_rate - late_rate) / np.hypot(early_error, late_error)
assert abs(window_z) < 4

# Timed data compared with switched/unswitched counts alone
count_pulse, count_trials = 20.0, 2000
counts, waits = repeated_experiments(np.full(count_trials, count_pulse), 4000)
assert counts.max() < count_trials
count_only = -np.log1p(-counts / count_trials) / count_pulse
observed_ratio = count_only.var() / (counts / waits).var()
x = true_rate * count_pulse
predicted_ratio = (2 * np.sinh(x / 2) / x) ** 2
assert abs(observed_ratio / predicted_ratio - 1) < 0.12

# A read-disturb experiment with no switch
read_count, read_length = 1000000, 0.01
read_wait = read_count * read_length
upper_rate = -np.log(0.05) / read_wait
binomial_upper = brentq(
    lambda r: binom.pmf(0, read_count, -np.expm1(-r * read_length)) - 0.05,
    1e-6, 1e-2, xtol=1e-14)
assert abs(binomial_upper / upper_rate - 1) < 1e-6


def large_sample_rate(hazard):
    """Survival-weighted mean rate, with equal numbers of both pulses."""
    cell = 0.001
    events, waiting = 0.0, 0.0
    for pulse in pulse_pair:
        middle = (np.arange(round(pulse / cell)) + 0.5) * cell
        h = hazard(middle)
        exposure = np.cumsum(h) * cell - h * cell / 2
        survival = np.exp(-exposure)
        events += (h * survival).sum() * cell
        waiting += survival.sum() * cell
    return events / waiting


# A large delay makes this a sensitive test of the varying-rate result
test_delay = 1.0
delay_times = test_delay + rng.exponential(1 / true_rate, (200000, 2))
delay_mc = ((delay_times <= pulse_pair).sum()
            / np.minimum(delay_times, pulse_pair).sum())
delay_limit = large_sample_rate(
    lambda t: np.where(t < test_delay, 0.0, true_rate))
assert abs(delay_mc / delay_limit - 1) < 0.01

# Effects neglected by the constant common-rate model
start_delay = 0.005
delay_shift = large_sample_rate(
    lambda t: np.where(t < start_delay, 0.0, true_rate)) / true_rate - 1
tick_events, tick_wait = 0.0, 0.0
for pulse in pulse_pair:
    starts = np.arange(round(pulse / clock_tick)) * clock_tick
    tick_wait += clock_tick * np.exp(-true_rate * starts).sum()
    tick_events += 1 - np.exp(-true_rate * pulse)
tick_shift = tick_events / tick_wait / true_rate - 1

voltage_spread = 0.01
nodes, weights = np.polynomial.hermite.hermgauss(24)
voltages = pulse_voltage * (1 + np.sqrt(2) * voltage_spread * nodes)
spread_rates = device_rate(voltages, temperature)
weights = weights / np.sqrt(np.pi)
spread_events = sum((weights * -np.expm1(-spread_rates * pulse)).sum()
                    for pulse in pulse_pair)
spread_wait = sum((weights * -np.expm1(-spread_rates * pulse)
                   / spread_rates).sum() for pulse in pulse_pair)
spread_shift = spread_events / spread_wait / true_rate - 1

diameter_nm, resistance_area = 50.0, 10.0       # nm, ohm um2
thermal_resistance, thermal_time = 0.3, 0.01    # K/uW, us
area_um2 = np.pi * (diameter_nm / 1000) ** 2 / 4
power_uw = 1e6 * pulse_voltage ** 2 * area_um2 / resistance_area
heating = thermal_resistance * power_uw
hot_rate = device_rate(pulse_voltage, temperature + heating)
heating_shift = hot_rate / true_rate - 1
transient_rate = large_sample_rate(lambda t: device_rate(
    pulse_voltage, temperature + heating * (1 - np.exp(-t / thermal_time))))
transient_shift = transient_rate / hot_rate - 1
reverse_rate = device_rate(-pulse_voltage, temperature)
oxide_nm, breakdown_field = 1.0, 10.0           # nm, MV/cm
oxide_field = pulse_voltage / (oxide_nm * 1e-7) / 1e6

# Numbers for the worked example
print(f"Stability at {temperature:.0f} K: {stability:.0f}")
print(f"Attempt rate: {attempt_rate:.0f} 1/us")
print(f"Critical, pulse voltage: {critical_voltage:.2f}, {pulse_voltage:.2f} V")
print(f"Barrier under pulse: {effective_barrier:.3f} kT")
print(f"True simulation rate: {true_rate:.5f} 1/us")
print(f"Mean switching time without cutoff: {1 / true_rate:.3f} us")
print(f"Clock tick: {1000 * clock_tick:.0f} ns")
print("Small record in us; * means unswitched")
for pulse in pulse_pair:
    chosen = small_pulses == pulse
    entries = [f"{t:.2f}" + ("" if s else "*") for t, s in
               zip(small_times[chosen], small_switched[chosen])]
    print(f"{pulse:.0f} us pulses: " + " ".join(entries))
print(f"Small record: trials {len(small_pulses)}, switches {small_k}")
print(f"Small total waiting time: {small_wait:.2f} us")
print(f"Small rate k/W: {small_rate:.5f} 1/us")
print(f"Small rate, numerical maximum: {numerical_rate:.5f} 1/us")
print(f"Small standard error: {small_error:.5f} 1/us")
for number, observed, predicted in bias_results:
    print(f"Bias, {number} trials: MC {100 * observed:.2f}, "
          f"formula {100 * predicted:.2f} %")
print(f"Scatter, {len(scatter_pulses)} trials: MC "
      f"{100 * observed_scatter:.2f}, formula {100 * predicted_scatter:.2f} %")
print(f"Large record: trials {len(large_pulses)}, switches {large_k}")
print(f"Large total waiting time: {large_wait:.2f} us")
print(f"Large rate: {large_rate:.5f} +/- {large_error:.5f} 1/us")
print(f"Large rate converted: {large_rate * 1e6:.0f} 1/s")
print(f"Waiting time of switched trials only: {switched_wait:.2f} us")
print(f"Rate if unswitched pulses dropped: {discarded_rate:.5f} 1/us")
print(f"Large-sample value if dropped: {discarded_limit:.5f} 1/us")
print(f"Early window 0-{split:.0f} us: k {early_k}, W {early_wait:.2f} us")
print(f"Early rate: {early_rate:.5f} +/- {early_error:.5f} 1/us")
print(f"Late window: k {late_k}, W {late_wait:.2f} us")
print(f"Late rate: {late_rate:.5f} +/- {late_error:.5f} 1/us")
print(f"Early-late difference: {window_z:.2f} standard errors")
print(f"Count-only test: {count_trials} pulses of {count_pulse:.0f} us")
print(f"Variance ratio count-only/timed: MC {observed_ratio:.2f}, "
      f"formula {predicted_ratio:.2f}")
print(f"No-switch reads: {read_count} of {1000 * read_length:.0f} ns")
print(f"No-switch total waiting time: {read_wait:.0f} us")
print(f"No-switch 95% upper limit: {upper_rate * 1e6:.1f} 1/s")
print(f"Delay test {test_delay:.0f} us: MC {delay_mc:.5f}, "
      f"integral {delay_limit:.5f} 1/us")
print(f"Start delay {1000 * start_delay:.0f} ns: shift {100 * delay_shift:.3f} %")
print(f"Clock rounding shift: {100 * tick_shift:.3f} %")
print(f"Voltage spread {100 * voltage_spread:.0f} % rms: "
      f"shift {100 * spread_shift:.2f} %")
print(f"Junction diameter: {diameter_nm:.0f} nm")
print(f"Resistance-area product: {resistance_area:.0f} ohm um2")
print(f"Thermal resistance: {thermal_resistance:.1f} K/uW")
print(f"Joule power: {power_uw:.2f} uW; heating: {heating:.2f} K")
print(f"Steady heating changes true rate by {100 * heating_shift:.1f} %")
print(f"Thermal time {1000 * thermal_time:.0f} ns: "
      f"transient shift {100 * transient_shift:.3f} %")
print(f"Reverse macrospin rate: {reverse_rate:.1e} 1/us")
print(f"Oxide thickness: {oxide_nm:.1f} nm; field: {oxide_field:.2f} MV/cm")
print(f"Rough breakdown field: {breakdown_field:.0f} MV/cm")
print("success")
```

Printed output:

```
Stability at 300 K: 60
Attempt rate: 1000 1/us
Critical, pulse voltage: 0.50, 0.31 V
Barrier under pulse: 8.664 kT
True simulation rate: 0.17269 1/us
Mean switching time without cutoff: 5.791 us
Clock tick: 10 ns
Small record in us; * means unswitched
4 us pulses: 4.00* 4.00* 4.00* 4.00* 4.00* 0.95
8 us pulses: 2.95 0.92 8.00* 7.74 0.46 6.76
Small record: trials 12, switches 6
Small total waiting time: 47.78 us
Small rate k/W: 0.12558 1/us
Small rate, numerical maximum: 0.12558 1/us
Small standard error: 0.05127 1/us
Bias, 12 trials: MC 6.48, formula 5.94 %
Bias, 48 trials: MC 1.46, formula 1.48 %
Scatter, 480 trials: MC 5.83, formula 5.78 %
Large record: trials 2000, switches 1290
Large total waiting time: 7138.90 us
Large rate: 0.18070 +/- 0.00503 1/us
Large rate converted: 180700 1/s
Waiting time of switched trials only: 3362.90 us
Rate if unswitched pulses dropped: 0.38360 1/us
Large-sample value if dropped: 0.38864 1/us
Early window 0-2 us: k 593, W 3377.27 us
Early rate: 0.17559 +/- 0.00721 1/us
Late window: k 697, W 3761.63 us
Late rate: 0.18529 +/- 0.00702 1/us
Early-late difference: -0.96 standard errors
Count-only test: 2000 pulses of 20 us
Variance ratio count-only/timed: MC 2.56, formula 2.49
No-switch reads: 1000000 of 10 ns
No-switch total waiting time: 10000 us
No-switch 95% upper limit: 299.6 1/s
Delay test 1 us: MC 0.13158, integral 0.13159 1/us
Start delay 5 ns: shift -0.138 %
Clock rounding shift: -0.086 %
Voltage spread 1 % rms: shift 0.18 %
Junction diameter: 50 nm
Resistance-area product: 10 ohm um2
Thermal resistance: 0.3 K/uW
Joule power: 18.87 uW; heating: 5.66 K
Steady heating changes true rate by 17.4 %
Thermal time 10 ns: transient shift -0.046 %
Reverse macrospin rate: 4.1e-66 1/us
Oxide thickness: 1.0 nm; field: 3.10 MV/cm
Rough breakdown field: 10 MV/cm
success
```
